# One GW Self-Energy: Pole Sum, Real-Axis Integral and Contour Deformation: a program that tests the result

```python
"""Correlation self-energy of one state, three levels m and two bosons s.

Result under test: for real w the integral
    Sigma(w) = (i/2pi) Int dw' sum_m W_m(w') / (w' - z_m)
equals (a) a sum over six simple poles and (b) an integral along the
imaginary axis plus residues of the enclosed poles of G.
  z_m   = eps_m - w + i*delta (occupied) or eps_m - w - i*delta (empty)
  W_m   = sum_s g_ms^2 * 2*Ob_s / (w'^2 - Ob_s^2),  Ob_s = Omega_s - i*gamma
All energies are in eV; g_ms are real couplings for the chosen state.
"""
import numpy as np
from scipy.integrate import quad

LEVELS = np.array([-5.0, -1.0, 2.0])
OCCUPIED = np.array([True, True, False])
BOSONS = np.array([3.0, 8.0])
COUPLING = np.array([[0.5, 0.8], [1.0, 1.2], [0.6, 0.9]])
DELTA, GAMMA = 0.05, 0.10
OB = BOSONS - 1j * GAMMA


def g_pole(w, m, delta=DELTA):
    """Position of the pole of G_m in the integration variable."""
    return LEVELS[m] - w + (1j if OCCUPIED[m] else -1j) * delta


def screened(z, m):
    """Correlation part of the screened interaction for level m."""
    return sum(COUPLING[m, s]**2 * 2 * OB[s] / (z * z - OB[s]**2)
               for s in range(2))


def integrand(z, w, m, delta=DELTA):
    return screened(z, m) / (z - g_pole(w, m, delta))


def integrate(f, breaks):
    """Adaptive quadrature of complex f over consecutive intervals."""
    total = 0j
    for a, b in zip(breaks[:-1], breaks[1:]):
        opts = dict(epsabs=1e-11, epsrel=1e-11, limit=400)
        total += quad(lambda x: f(x).real, a, b, **opts)[0]
        total += 1j * quad(lambda x: f(x).imag, a, b, **opts)[0]
    return total


def pole_terms(w, delta=DELTA):
    """Six terms obtained by closing the contour away from the G pole."""
    terms = np.zeros((3, 2), complex)
    for m in range(3):
        sign = 1 if OCCUPIED[m] else -1
        for s in range(2):
            shift = sign * (BOSONS[s] - 1j * (delta + GAMMA))
            terms[m, s] = COUPLING[m, s]**2 / (w - LEVELS[m] + shift)
    return terms


def real_axis(w):
    """The defining convolution, integrated along the real line."""
    centres = np.concatenate([LEVELS - w, BOSONS, -BOSONS, [-40.0, 40.0]])
    breaks = [-np.inf] + list(np.unique(centres)) + [np.inf]
    f = lambda x: sum(integrand(x, w, m) for m in range(3))
    return 1j / (2 * np.pi) * integrate(f, breaks)


def imaginary_part_of_path(w, m, delta=DELTA):
    """Imaginary-axis integral; principal value if the pole is on it."""
    z = g_pole(w, m, delta)
    f = lambda xi: integrand(1j * xi, w, m, delta)
    if z.real == 0.0:
        centre = z.imag
        folded = lambda t: f(centre + t) + f(centre - t)
        value = integrate(folded, [0.0, 1.0, 20.0, np.inf])
    else:
        value = integrate(f, [-np.inf, -20, -1, 0, 1, 20, np.inf])
    return -value / (2 * np.pi)


def residue_part(w, m, delta=DELTA):
    """Enclosed pole of G: weight 1 inside, 1/2 on the path, 0 outside."""
    z = g_pole(w, m, delta)
    side = z.real if OCCUPIED[m] else -z.real
    weight = 0.5 * (1 + np.sign(side))
    return (-1 if OCCUPIED[m] else 1) * weight * screened(z, m)


def deformed(w, delta=DELTA):
    line = sum(imaginary_part_of_path(w, m, delta) for m in range(3))
    res = sum(residue_part(w, m, delta) for m in range(3))
    return line, res


def show(label, value):
    print(f"{label}: {value.real:+.10f} {value.imag:+.10f}i eV")


print("levels (eV):", LEVELS, " occupied:", OCCUPIED)
print("bosons (eV):", BOSONS)
for m in range(3):
    print(f"couplings g of level {m+1} (eV):", COUPLING[m])
print(f"delta = {DELTA:.2f} eV, gamma = {GAMMA:.2f} eV")

# Worked frequency, term by term
W0 = -2.0
print(f"--- worked frequency w = {W0:.1f} eV ---")
terms = pole_terms(W0)
for m in range(3):
    for s in range(2):
        show(f"pole term level {m+1} boson {s+1}", terms[m, s])
line0, res0 = deformed(W0)
show("pole sum           ", terms.sum())
show("real-axis integral ", real_axis(W0))
show("imaginary-axis part", line0)
show("residue part       ", res0)
show("contour deformation", line0 + res0)
z2 = g_pole(W0, 1)
print(f"enclosed pole z_2 = {z2.real:.2f} {z2.imag:+.2f}i eV")

# Three routes at frequencies that enclose different sets of poles
print("--- w (eV), Sigma (eV), |real axis - sum|, |deformed - sum| (eV) ---")
for w in [-6.5, -4.0, -2.0, -1.0, 0.0, 2.0, 3.0, 5.0]:
    exact = pole_terms(w).sum()
    err_real = abs(real_axis(w) - exact)
    err_cd = abs(sum(deformed(w)) - exact)
    print(f"{w:5.1f} {exact.real:+.8f} {exact.imag:+.8f}i"
          f"  {err_real:.1e}  {err_cd:.1e}")
    assert err_real < 1e-9 and err_cd < 1e-9

# Closed form of the imaginary-axis integral on both sides of each level
worst = 0.0
for w in [-6.5, -2.0, 0.0, 3.0]:
    for m in range(3):
        z = g_pole(w, m)
        g2 = COUPLING[m]**2
        closed = (g2 / (OB - z)).sum() if z.real < 0 else -(g2 / (OB + z)).sum()
        worst = max(worst, abs(imaginary_part_of_path(w, m) - closed))
assert worst < 1e-9
print(f"closed form of imaginary-axis integral, max error: {worst:.1e} eV")

# Decay of the first-quadrant arc with its radius
arcs = []
for radius in [1e3, 1e4]:
    def arc(theta):
        z = radius * np.exp(1j * theta)
        return 1j * z * sum(integrand(z, W0, m) for m in range(3)) * radius**2
    arcs.append(abs(integrate(arc, [0.0, np.pi / 2])) / radius**2)
print(f"arc integral at R = 1e3, 1e4 eV: {arcs[0]:.3e}, {arcs[1]:.3e} eV")
assert abs(arcs[0] / arcs[1] - 100) < 2

# Without a width in G, deformation gives the pole sum of width gamma alone
ws = -4.0
narrow = sum(deformed(ws, 0.0))
assert abs(narrow - pole_terms(ws, 0.0).sum()) < 1e-9
mismatch = abs(narrow - real_axis(ws))
assert mismatch > 1.0
print(f"--- peak of Im Sigma, w = {ws:.1f} eV ---")
show("deformation, delta = 0   ", narrow)
show("pole sum, delta = 0      ", pole_terms(ws, 0.0).sum())
show("real axis, delta = 0.05  ", real_axis(ws))
print(f"false disagreement from unequal widths: {mismatch:.4f} eV")

# Same mapped Gauss-Legendre rule on either axis
SCALE = 5.0


def rule_error(n, w, imaginary):
    t, weight = np.polynomial.legendre.leggauss(n)
    x = SCALE * (1 + t) / (1 - t)
    weight = weight * 2 * SCALE / (1 - t)**2
    unit = 1j if imaginary else 1.0
    total = sum((weight * (integrand(unit * x, w, m)
                           + integrand(-unit * x, w, m))).sum()
                for m in range(3))
    value = 1j * unit / (2 * np.pi) * total
    if imaginary:
        value += sum(residue_part(w, m) for m in range(3))
    return abs(value - pole_terms(w).sum())


near = -1.02
print(f"--- fixed rule, map scale {SCALE:.0f} eV: errors in eV ---")
print(f"nodes per half-axis, real w=-2, imag w=-2, imag w={near}")
table = {}
for n in [8, 16, 32, 64, 256, 1024]:
    table[n] = (rule_error(n, W0, False), rule_error(n, W0, True),
                rule_error(n, near, True))
    print(f"{n:5d}  " + "  ".join(f"{e:.1e}" for e in table[n]))
assert table[32][1] < 1e-9
assert table[32][0] > 1e-3
assert table[32][2] > 1e-4
assert table[1024][2] < 1e-9

print("no test failed")
```

Output:

```
levels (eV): [-5. -1.  2.]  occupied: [ True  True False]
bosons (eV): [3. 8.]
couplings g of level 1 (eV): [0.5 0.8]
couplings g of level 2 (eV): [1.  1.2]
couplings g of level 3 (eV): [0.6 0.9]
delta = 0.05 eV, gamma = 0.10 eV
--- worked frequency w = -2.0 eV ---
pole term level 1 boson 1: +0.0416406413 +0.0010410160i eV
pole term level 1 boson 2: +0.0581710013 +0.0007932409i eV
pole term level 2 boson 1: +0.4972032318 +0.0372902424i eV
pole term level 2 boson 2: +0.2056198684 +0.0044061400i eV
pole term level 3 boson 1: -0.0514049671 -0.0011015350i eV
pole term level 3 boson 2: -0.0674894548 -0.0008436182i eV
pole sum           : +0.6837403209 +0.0415854862i eV
real-axis integral : +0.6837403209 +0.0415854862i eV
imaginary-axis part: -0.4290387848 -0.0041242695i eV
residue part       : +1.1127791057 +0.0457097557i eV
contour deformation: +0.6837403209 +0.0415854862i eV
enclosed pole z_2 = 1.00 +0.05i eV
--- w (eV), Sigma (eV), |real axis - sum|, |deformed - sum| (eV) ---
 -6.5 +0.35840843 +0.07626808i  2.3e-16  2.2e-16
 -4.0 +0.32340524 +6.67753790i  1.9e-15  2.1e-15
 -2.0 +0.68374032 +0.04158549i  2.3e-16  1.2e-16
 -1.0 +0.46787652 +0.01892743i  1.6e-16  6.5e-17
  0.0 +0.33715069 +0.00980868i  2.3e-16  8.1e-17
  2.0 +0.14418893 -0.00113241i  8.5e-16  3.8e-17
  3.0 +0.03083802 -0.01065853i  1.5e-15  1.6e-17
  5.0 +0.10685256 -2.40138424i  5.3e-16  9.4e-16
closed form of imaginary-axis integral, max error: 7.9e-17 eV
arc integral at R = 1e3, 1e4 eV: 5.593e-05, 5.591e-07 eV
--- peak of Im Sigma, w = -4.0 eV ---
deformation, delta = 0   : +0.3235988876 +10.0072516131i eV
pole sum, delta = 0      : +0.3235988876 +10.0072516131i eV
real axis, delta = 0.05  : +0.3234052355 +6.6775379041i eV
false disagreement from unequal widths: 3.3297 eV
--- fixed rule, map scale 5 eV: errors in eV ---
nodes per half-axis, real w=-2, imag w=-2, imag w=-1.02
    8  1.0e+00  1.0e-04  5.3e-01
   16  1.2e+00  5.6e-09  2.5e-01
   32  1.9e+00  4.7e-16  7.8e-02
   64  9.0e-01  6.7e-16  6.8e-03
  256  8.4e-02  1.1e-16  2.3e-09
 1024  2.1e-07  4.9e-15  1.8e-13
no test failed
```
